**Equal stress lifetime, unequal operating lifetime in the linear-field model**

For two dielectrics with equal lifetime at the stress field E_s, the program tests t_A/t_B = exp[(g_A − g_B)(E_s − E_o)] at the operating field E_o, where g is the field acceleration −d ln t/dE. It asserts that this agrees with lifetimes found by numerical integration of a bond-breaking rate equation, and that the ordering reverses above E_s. A root search on the same kinetics confirms the crossing field for unequal stress lifetimes. Further assertions cover the gains under four field laws, weakest-link scaling against simulated minima, and the extrapolation error against simulated stress tests. With g = 5 and 3 cm/MV, the output shows an operating ratio of about 8100 in favour of the larger acceleration. After scaling to a product, the lifetimes are about 40 years and 1.8 days. The output also shows that the order can reverse if the two materials follow different field laws or have sufficiently different Weibull shapes.

## Check in Python

```python
"""Linear-field (E-model) dielectric lifetime: t(E) = t_s exp[g (E_s - E)].
Result under test: two dielectrics A, B with equal lifetime t_s at stress
field E_s have t_A/t_B = exp[(g_A - g_B)(E_s - E_o)] at operating field E_o,
so the smaller acceleration g gives the shorter operating lifetime.
Symbols: fields in MV/cm, g in cm/MV, times in s, energies in eV,
p = effective dipole in e nm, H = zero-field bond-breaking barrier,
nu = attempt frequency, f = critical broken-bond fraction,
beta = Weibull shape, t63 = time at which 63.2 % of test structures fail.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import polygamma
from scipy.stats import weibull_min

rng = np.random.default_rng(12)
kB = const.k / const.e
year = const.Julian_year
FIELD = 0.1                       # V/nm in one MV/cm

# Chosen model parameters
gap_nm, volts = 20.0, 1.0
E_o = volts / gap_nm / FIELD
E_s, t_s, T = 5.0, 1.0e4, 378.0
g = {"A": 5.0, "B": 3.0}
nu, f = 1.0e13, 0.01
beta, segments, fail = 1.5, 1000, 1.0e-4
target = 10 * year
dE = E_s - E_o

# Microscopic parameters that should reproduce the chosen macroscopic ones
p = {m: g[m] * kB * T / FIELD for m in g}
barrier_s = kB * T * np.log(nu * t_s / -np.log1p(-f))
H = {m: barrier_s + p[m] * FIELD * E_s for m in g}


def simulated_life(m, field, temp=T, extra_barrier=0.0):
    """Integrate bond breaking until the broken fraction reaches f."""
    barrier = H[m] + extra_barrier - p[m] * FIELD * field
    rate = nu * np.exp(-barrier / (kB * temp))

    def threshold(t, y):
        return y[0] - f
    threshold.terminal = True
    sol = solve_ivp(lambda t, y: rate * (1 - y), (0, 1 / rate), [0.0],
                    method="DOP853", events=threshold, rtol=1e-9,
                    atol=1e-13, max_step=0.002 / rate)
    return sol.t_events[0][0]


# Lifetimes from kinetics against the linear-field law
life = {m: t_s * np.exp(g[m] * dE) for m in g}
ratio = np.exp((g["A"] - g["B"]) * dE)
for m in g:
    assert abs(simulated_life(m, E_s) / t_s - 1) < 1e-5
    assert abs(simulated_life(m, E_o) / life[m] - 1) < 1e-5
    slope = -np.log(simulated_life(m, 3.1) / simulated_life(m, 2.9)) / 0.2
    assert abs(slope - g[m]) < 1e-4
sim_ratio = simulated_life("A", E_o) / simulated_life("B", E_o)
assert sim_ratio > 1 and abs(sim_ratio / ratio - 1) < 1e-5
above = simulated_life("A", 6.0) / simulated_life("B", 6.0)
assert above < 1                  # ordering reverses above the stress field

# Crossing field when B starts with a longer stress lifetime
advantage = 100.0
E_cross = E_s - np.log(advantage) / (g["A"] - g["B"])
shift = kB * T * np.log(advantage)
root = brentq(lambda E: np.log(simulated_life("A", E)
              / simulated_life("B", E, extra_barrier=shift)), 0.5, 5.0)
assert abs(root - E_cross) < 1e-4
assert simulated_life("A", E_o) > simulated_life("B", E_o,
                                               extra_barrier=shift)


# Other field laws with the same local slope at the stress field
def log_gain(slope, m):
    """Integral of slope*(E_s/E)**m from E_o to E_s."""
    if abs(m - 1) < 1e-12:
        return slope * E_s * np.log(E_s / E_o)
    return slope * E_s**m * (E_s**(1 - m) - E_o**(1 - m)) / (1 - m)


laws = {"E": (0.0, lambda E: E), "sqrt(E)": (0.5, np.sqrt),
        "power": (1.0, np.log), "1/E": (2.0, lambda E: -1 / E)}
gains = {}
for name, (m, h) in laws.items():
    for mat in g:
        step = 1e-4
        b = g[mat] * 2 * step / (h(E_s + step) - h(E_s - step))
        direct = b * (h(E_s) - h(E_o))
        integral = quad(lambda E: g[mat] * (E_s / E)**m, E_o, E_s)[0]
        assert abs(direct / integral - 1) < 1e-6
        assert abs(log_gain(g[mat], m) / integral - 1) < 1e-8
        gains[name, mat] = direct
    assert gains[name, "A"] > gains[name, "B"]
assert gains["power", "B"] > gains["E", "A"]   # mixed laws can reverse order
assert gains["sqrt(E)", "B"] < gains["E", "A"]
m_flip = brentq(lambda m: log_gain(g["B"], m) - gains["E", "A"], 0.0, 0.99)


# Weakest-link scaling from test structure to product
def product_factor(shape, number, fraction):
    return (-np.log1p(-fraction) / number)**(1 / shape)


minima = rng.weibull(beta, size=(4000, segments)).min(axis=1)
sampled = np.quantile(minima, 0.1)
# Sampling error of the logarithm is about 0.03
assert abs(np.log(sampled / product_factor(beta, segments, 0.1))) < 0.12
scale = product_factor(beta, segments, fail)
product = {m: life[m] * scale for m in g}
g_needed = np.log(target / (t_s * scale)) / dE
depth = np.log(segments) - np.log(-np.log1p(-fail))
beta_flip = 1 / (1 / beta + np.log(ratio) / depth)
segment_fail = -np.expm1(np.log1p(-fail) / segments)
life_A_flip = life["A"] * weibull_min.ppf(segment_fail, beta_flip)
life_B_ref = life["B"] * weibull_min.ppf(segment_fail, beta)
assert abs(life_A_flip / life_B_ref - 1) < 1e-6

# Error of extrapolation from simulated stress tests
fields = np.linspace(4.6, 5.4, 5)
samples, repeats = 30, 4000
sigma = np.sqrt(polygamma(1, samples)) / beta
Sxx = np.sum((fields - fields.mean())**2)
se_one = sigma * np.sqrt(1 / fields.size + (E_o - fields.mean())**2 / Sxx)
se_ratio = np.sqrt(2) * se_one
extrapolated = {}
for m in g:
    t63 = t_s * np.exp(g[m] * (E_s - fields))
    times = t63[:, None, None] * rng.weibull(
        beta, size=(fields.size, repeats, samples))
    log_t63 = np.log(np.mean(times**beta, axis=2)) / beta
    fit = np.polyfit(fields - E_s, log_t63, 1)
    extrapolated[m] = fit[1] + fit[0] * (E_o - E_s)
difference = extrapolated["A"] - extrapolated["B"]
# Standard errors: about 0.02 for the mean, 1.1 % for the spread
assert abs(difference.mean() - np.log(ratio)) < 0.1
assert abs(difference.std() / se_ratio - 1) < 0.06

# Narrow gap in the product, and self-heating in use
E_narrow = volts / (0.9 * gap_nm) / FIELD
narrow = {m: simulated_life(m, E_narrow) / life[m] for m in g}
assert narrow["A"] < narrow["B"] < 1   # small g is less field-sensitive
heating = 5.0
hot = {m: simulated_life(m, E_o, temp=T + heating) for m in g}
hot_ratio = hot["A"] / hot["B"]
hot_formula = np.exp((p["A"] - p["B"]) * FIELD * dE / (kB * (T + heating)))
assert abs(hot_ratio / hot_formula - 1) < 1e-5 and hot_ratio > 1

print(f"gap {gap_nm:.0f} nm, operating voltage {volts:.1f} V")
print(f"operating field {E_o:.2f} MV/cm, stress field {E_s:.2f} MV/cm")
print(f"temperature {T:.0f} K, kT = {kB*T:.5f} eV")
print(f"stress lifetime t63 of both = {t_s:.0f} s")
print(f"attempt frequency {nu:.1e} 1/s, critical fraction {f:.2f}")
print(f"barrier at stress field, both = {barrier_s:.3f} eV")
for m in g:
    print(f"{m}: acceleration {g[m]:.1f} cm/MV, dipole {p[m]:.3f} e nm")
    print(f"{m}: zero-field barrier {H[m]:.3f} eV")
    print(f"{m}: log gain {g[m]*dE:.2f}, factor {np.exp(g[m]*dE):.3e}")
    print(f"{m}: operating t63 = {life[m]:.3e} s = {life[m]/year:.4g} years")
print(f"operating ratio A/B: formula {ratio:.1f}, kinetics {sim_ratio:.1f}")
print(f"ratio A/B at 6 MV/cm = {above:.4f}")
print(f"B stress lifetime {advantage:.0f} x longer: "
      f"crossing {E_cross:.3f} MV/cm")
print(f"same crossing from kinetics = {root:.3f} MV/cm")
print("log gains from stress to operation, slopes matched at stress:")
for name in laws:
    print(f"  {name} law: A {gains[name,'A']:.2f}, B {gains[name,'B']:.2f}")
print(f"A on E law, B on exponent m: order flips at m = {m_flip:.3f}")
print(f"Weibull shape {beta:.1f}, segments {segments}, "
      f"failed fraction {fail:.0e}")
print(f"product scaling factor = {scale:.3e}")
for m in g:
    print(f"{m}: product lifetime = {product[m]/year:.3g} years "
          f"= {product[m]/const.day:.3g} days")
print(f"target {target/year:.0f} years needs g = {g_needed:.2f} cm/MV")
print(f"order flips if shape of A falls to {beta_flip:.3f} (B at {beta:.1f})")
print(f"stress fields {fields[0]:.1f} to {fields[-1]:.1f} MV/cm, "
      f"{fields.size} fields, {samples} samples each")
print(f"scatter of ln t63 per field = {sigma:.3f}")
print(f"std error of ln lifetime at operation = {se_one:.2f}, "
      f"factor {np.exp(se_one):.2f}")
print(f"ln ratio = {np.log(ratio):.2f}, std error {se_ratio:.2f}")
print(f"simulated: mean {difference.mean():.2f}, "
      f"spread {difference.std():.2f}")
print(f"10 % narrower gap: field {E_narrow:.3f} MV/cm")
print(f"  lifetime factors: A {narrow['A']:.3f}, B {narrow['B']:.3f}")
print(f"{heating:.0f} K hotter in use: lifetime factors "
      f"A {hot['A']/life['A']:.3f}, B {hot['B']/life['B']:.3f}")
print(f"  ratio A/B when hotter = {hot_ratio:.0f}")
print("tests ok")
```

Running it gives:

```
gap 20 nm, operating voltage 1.0 V
operating field 0.50 MV/cm, stress field 5.00 MV/cm
temperature 378 K, kT = 0.03257 eV
stress lifetime t63 of both = 10000 s
attempt frequency 1.0e+13 1/s, critical fraction 0.01
barrier at stress field, both = 1.425 eV
A: acceleration 5.0 cm/MV, dipole 1.629 e nm
A: zero-field barrier 2.239 eV
A: log gain 22.50, factor 5.911e+09
A: operating t63 = 5.911e+13 s = 1.873e+06 years
B: acceleration 3.0 cm/MV, dipole 0.977 e nm
B: zero-field barrier 1.914 eV
B: log gain 13.50, factor 7.294e+05
B: operating t63 = 7.294e+09 s = 231.1 years
operating ratio A/B: formula 8103.1, kinetics 8103.1
ratio A/B at 6 MV/cm = 0.1353
B stress lifetime 100 x longer: crossing 2.697 MV/cm
same crossing from kinetics = 2.697 MV/cm
log gains from stress to operation, slopes matched at stress:
  E law: A 22.50, B 13.50
  sqrt(E) law: A 34.19, B 20.51
  power law: A 57.56, B 34.54
  1/E law: A 225.00, B 135.00
A on E law, B on exponent m: order flips at m = 0.597
Weibull shape 1.5, segments 1000, failed fraction 1e-04
product scaling factor = 2.155e-05
A: product lifetime = 40.4 years = 1.47e+04 days
B: product lifetime = 0.00498 years = 1.82 days
target 10 years needs g = 4.69 cm/MV
order flips if shape of A falls to 0.816 (B at 1.5)
stress fields 4.6 to 5.4 MV/cm, 5 fields, 30 samples each
scatter of ln t63 per field = 0.123
std error of ln lifetime at operation = 0.88, factor 2.40
ln ratio = 9.00, std error 1.24
simulated: mean 8.97, spread 1.25
10 % narrower gap: field 0.556 MV/cm
  lifetime factors: A 0.757, B 0.846
5 K hotter in use: lifetime factors A 0.421, B 0.474
  ratio A/B when hotter = 7205
tests ok
```
